**Magnetic response by preconditioned conjugate gradients: positivity and iteration bounds**

At a nonsingular minimum over complex orbital rotations, the closed-shell magnetic Hessian \(H=A-B=\Delta-W\) is positive definite, where \(\Delta\) holds the orbital-energy differences and \(W_{ai,bj}=(ab|ij)-(aj|bi)\). The program asserts that \(H\) and \(W\) are positive definite for CH₂NH in RHF/6-31G, and that the preconditioned eigenvalues lie between 0 and 1. It compares the London integrals with finite differences of complex orbitals on a grid, the energy curvature with rotated determinants, and the response density with a self-consistent calculation in a small field. It also asserts that the coupled shieldings do not change, within tolerance, when the molecule is displaced. Every conjugate-gradient run is checked against the Chebyshev bound set by the condition number \(\kappa\). The output shows \(\kappa\) falling from 94.7 to 3.45 with the preconditioner \(\Delta\), and the iteration counts falling from 32–45 to 11–12. A scaled-exchange scan shows that the approach to a model instability costs few extra iterations, while densely filled spectra nearly attain the bound. The closed-shell \(p^2\) carbon atom shows a negative eigenvalue of \(A-B\) although \(A+B\) has no negative eigenvalue within tolerance.

## Numerical verification

```python
"""
Result under test: for a real closed-shell RHF determinant that is a nonsingular
minimum over complex orbital rotations, the magnetic Hessian
    H = A - B = Delta - W,   W[ai,bj] = (ab|ij) - (aj|bi),
is positive definite, W is positive definite, and conjugate gradients with the
preconditioner Delta obey the Chebyshev bound set by the condition number kappa.
i,j: occupied; a,b: virtual; Delta: orbital-energy differences.
London orbitals: exp(-i A_mu.r) chi_mu, A_mu = B x (R_mu - O)/2, pi = p + A.
First-order quantities are i times real matrices; those real matrices are stored.
Hartree atomic units inside; shieldings in ppm.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import fine_structure
from scipy.linalg import eigh, expm
from scipy.special import erf
from pyscf import gto, scf, dft

EPS = np.zeros((3, 3, 3))
for p, q, r in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[p, q, r], EPS[p, r, q] = 1.0, -1.0
TOL = 1e-8
rng = np.random.default_rng(7)


def coupling(eri):
    """Matrix that turns a density D[l,s] into Coulomb minus half exchange."""
    n = eri.shape[0]
    mat = eri.transpose(0, 1, 3, 2) - 0.5 * eri.transpose(0, 3, 1, 2)
    return mat.reshape(n * n, n * n)


def apply_coupling(mat, dens):
    return (mat @ dens.ravel()).reshape(dens.shape)


def scf_data(mol):
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 200
    energy = mf.kernel()
    assert mf.converged
    C, e, no = mf.mo_coeff, mf.mo_energy, mol.nelectron // 2
    eri = mol.intor('int2e', aosym='s1')
    mo = np.einsum('mnls,mp,nq,lr,st->pqrt', eri, C, C, C, C, optimize=True)
    nv = len(e) - no
    dim = nv * no
    vvoo, vovo = mo[no:, no:, :no, :no], mo[no:, :no, no:, :no]
    direct = vvoo.transpose(0, 2, 1, 3).reshape(dim, dim)
    crossed = vovo.transpose(0, 3, 2, 1).reshape(dim, dim)
    gap = (e[no:, None] - e[None, :no]).ravel()
    W = direct - crossed
    plus = np.diag(gap) + 4 * vovo.reshape(dim, dim) - direct - crossed
    return SimpleNamespace(energy=energy, C=C, e=e, no=no, nv=nv, eri=eri, mo=mo,
                           h=mf.get_hcore(), S=mf.get_ovlp(), L=coupling(eri),
                           gap=gap, W=W, minus=np.diag(gap) - W, plus=plus,
                           D0=2 * C[:, :no] @ C[:, :no].T)


def rotated_energy(d, u, x):
    """Electronic energy after the rotation with virtual-occupied part u + i x."""
    K = np.zeros((d.no + d.nv,) * 2, complex)
    K[d.no:, :d.no] = (u + 1j * x).reshape(d.nv, d.no)
    K -= K.conj().T
    Co = (d.C @ expm(K))[:, :d.no]
    D = 2 * Co @ Co.conj().T
    return np.einsum('mn,nm->', d.h + 0.5 * apply_coupling(d.L, D), D).real


def london_integrals(mol, d):
    """First-order overlap, core and repulsion integrals, and function centres.
    (r-R) chi is written in functions with one more unit of angular momentum."""
    nb, n = mol.nbas, d.S.shape[0]
    both = mol.copy()
    raised = mol._bas.copy()
    raised[:, gto.ANG_OF] += 1
    both._bas = np.vstack([mol._bas, raised])
    loc = both.ao_loc_nr()
    R, rot = np.zeros((n, 3)), np.zeros((3, n, n))
    U = np.zeros((3, n, loc[-1] - n))
    for sh in range(nb):
        assert mol.bas_nctr(sh) == 1 and mol.bas_angular(sh) < 2
        a0, a1, b0, b1 = loc[sh], loc[sh + 1], loc[sh + nb], loc[sh + nb + 1]
        R[a0:a1] = mol.bas_coord(sh)
        if mol.bas_angular(sh) == 1:
            rot[:, a0:a1, a0:a1] = EPS
        step = 0.6 * rng.standard_normal((60, 3))
        val = both.eval_gto('GTOval_cart', step + mol.bas_coord(sh))
        for c in range(3):
            target = step[:, c:c + 1] * val[:, a0:a1]
            fit = np.linalg.lstsq(val[:, b0:b1], target, rcond=None)[0]
            assert np.abs(val[:, b0:b1] @ fit - target).max() < 1e-10
            U[c, a0:a1, b0 - n:b1 - n] = fit.T
    ovlp = both.intor('int1e_ovlp')[n:, :n]
    core = (both.intor('int1e_kin') + both.intor('int1e_nuc'))[n:, :n]
    rep = both.intor('int2e', aosym='s1',
                     shls_slice=(nb, 2 * nb, 0, nb, 0, nb, 0, nb))
    rS = [R[:, c, None] * d.S + U[c] @ ovlp for c in range(3)]
    rh = [R[:, c, None] * d.h + U[c] @ core for c in range(3)]
    rg = [R[:, c, None, None, None] * d.eri + np.tensordot(U[c], rep, 1)
          for c in range(3)]
    sep = R[:, None, :] - R[None, :, :]
    s1, h1, g1 = np.zeros((3, n, n)), np.zeros((3, n, n)), np.zeros((3,) + (n,) * 4)
    for k in range(3):
        h1[k] = -0.5 * d.S @ rot[k]
        for p in range(3):
            for q in range(3):
                if EPS[k, p, q]:
                    f = 0.5 * EPS[k, p, q] * sep[:, :, p]
                    s1[k] += f * rS[q]
                    h1[k] += f * rh[q]
                    g1[k] += f[:, :, None, None] * rg[q]
        g1[k] = g1[k] + g1[k].transpose(2, 3, 0, 1)
    assert np.abs(h1 + h1.transpose(0, 2, 1)).max() < 1e-8
    return s1, h1, g1, R


def response_setup(mol):
    d = scf_data(mol)
    d.s1, d.h1, d.g1, d.R = london_integrals(mol, d)
    Co, Cv = d.C[:, :d.no], d.C[:, d.no:]
    d.fixed = np.array([-2 * Co @ (Co.T @ s @ Co) @ Co.T for s in d.s1])
    rhs = []
    for k in range(3):
        f = d.h1[k] + apply_coupling(coupling(d.g1[k]), d.D0)
        f = f + apply_coupling(d.L, d.fixed[k])
        rhs.append((Cv.T @ d.s1[k] @ Co * d.e[:d.no] - Cv.T @ f @ Co).ravel())
    d.rhs = np.array(rhs)
    return d


def orbital_density(d, x):
    part = 2 * d.C[:, d.no:] @ x.reshape(d.nv, d.no) @ d.C[:, :d.no].T
    return part - part.T


def hessian_product(d, x):
    f = apply_coupling(d.L, orbital_density(d, x))
    return d.gap * x + (d.C[:, d.no:].T @ f @ d.C[:, :d.no]).ravel()


def pcg(product, rhs, diag, exact):
    """Conjugate gradients; returns solution, energy-norm errors, residual norms."""
    def error(v):
        return np.sqrt(max((exact - v) @ product(exact - v), 0.0))
    x, res = np.zeros_like(rhs), rhs.copy()
    z = res / diag
    direction, rz = z.copy(), res @ z
    errors, residuals = [error(x)], [np.sqrt(rz)]
    while errors[-1] > TOL * errors[0] and len(errors) < 3000:
        Hp = product(direction)
        step = rz / (direction @ Hp)
        x, res = x + step * direction, res - step * Hp
        z = res / diag
        new = res @ z
        direction, rz = z + new / rz * direction, new
        errors.append(error(x))
        residuals.append(np.sqrt(rz))
    assert errors[-1] <= TOL * errors[0]
    return x, np.array(errors), np.array(residuals)


def contraction(kappa):
    return (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)


def bound_count(kappa):
    return int(np.ceil(np.log(TOL / 2) / np.log(contraction(kappa))))


def check_bound(errors, kappa):
    k = np.arange(len(errors))
    assert np.all(errors <= 2 * contraction(kappa)**k * errors[0] * (1 + 1e-6))


def shieldings(mol, d, coords, weights, dens1):
    """Isotropic shieldings from the first-order current, in ppm."""
    ao = mol.eval_gto('GTOval_cart_deriv1', coords)
    sigma = np.zeros((mol.natm, 3, 3))
    X = ao[0] @ d.D0
    for k in range(3):
        unit = np.eye(3)[k]
        BxR = np.cross(unit, d.R)
        phase = 0.5 * coords @ BxR.T
        amp = (ao[0] * phase) @ d.D0 - phase * X + ao[0] @ dens1[k].T
        J = np.einsum('cgm,gm->gc', ao[1:], amp)
        pop = ao[0] * X
        J += 0.5 * (np.cross(unit, coords) * pop.sum(1)[:, None] - pop @ BxR)
        for K in range(mol.natm):
            rK = coords - mol.atom_coord(K)
            w = weights / np.linalg.norm(rK, axis=1)**3
            sigma[K, :, k] = 1e6 * fine_structure**2 * (w @ np.cross(rK, J))
    return np.trace(sigma, axis1=1, axis2=2) / 3


# ---------- molecule, explicit Hessian and its spectrum ----------
atoms = [('C', (0.0, 0.0, 0.0)), ('N', (0.0, 0.0, 1.27)),
         ('H', (0.944, 0.0, -0.545)), ('H', (-0.944, 0.0, -0.545)),
         ('H', (0.959, 0.0, 1.619))]
mol = gto.M(atom=atoms, basis='6-31g', cart=True, verbose=0)
d = response_setup(mol)
dim = d.nv * d.no
x, u = rng.standard_normal((2, dim))
x, u = x / np.linalg.norm(x), u / np.linalg.norm(u)
assert np.abs(hessian_product(d, x) - d.minus @ x).max() < 1e-9
t = 3e-3
zero = np.zeros(dim)
curv = (rotated_energy(d, t * u, t * x) + rotated_energy(d, -t * u, -t * x)
        - 2 * rotated_energy(d, zero, zero)) / t**2
curv_formula = 4 * (u @ d.plus @ u + x @ d.minus @ x)
assert abs(curv / curv_formula - 1) < 1e-4
ev_minus, ev_plus = np.linalg.eigvalsh(d.minus), np.linalg.eigvalsh(d.plus)
ev_W = np.linalg.eigvalsh(d.W)
scale = 1 / np.sqrt(d.gap)
ev_pre = np.linalg.eigvalsh(scale[:, None] * d.minus * scale)
assert ev_minus[0] > 0 and ev_plus[0] > 0 and ev_W[0] > 0
assert d.gap.min() > 0 and 0 < ev_pre[0] and ev_pre[-1] < 1
kappa_plain, kappa_pre = ev_minus[-1] / ev_minus[0], ev_pre[-1] / ev_pre[0]

# ---------- London integrals against complex orbitals on a grid ----------
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
coords, weights = grid.coords, grid.weights
axis = np.array([1.0, 2.0, 2.0]) / 3
ao = mol.eval_gto('GTOval_cart_deriv1', coords)
last = mol.nbas - 1
assert mol.bas_nprim(last) == 1 and mol.bas_angular(last) == 0
dist = np.linalg.norm(coords - mol.bas_coord(last), axis=1)
pot_s = erf(np.sqrt(2 * mol.bas_exp(last)[0]) * dist) / dist
pot_nuc = -sum(mol.atom_charge(K) / np.linalg.norm(coords - mol.atom_coord(K), axis=1)
               for K in range(mol.natm))


def grid_matrices(B):
    origin = np.array([0.3, -0.2, 0.5])
    A_fun = 0.5 * np.cross(B * axis, d.R - origin)
    A_r = 0.5 * np.cross(B * axis, coords - origin)
    phase = np.exp(-1j * coords @ A_fun.T)
    om = phase * ao[0]
    left = om.conj().T * weights
    h = (left * pot_nuc) @ om
    for c in range(3):
        grad = phase * (ao[c + 1] - 1j * A_fun[:, c] * ao[0])
        pi = -1j * grad + A_r[:, c, None] * om
        h += 0.5 * (pi.conj().T * weights) @ pi
    return np.array([left @ om, h, (left * pot_s) @ om])


B = 1e-3
numeric = (grid_matrices(B) - grid_matrices(-B)) / (2 * B)
analytic = [np.tensordot(axis, m, 1) for m in (d.s1, d.h1, d.g1[..., -1, -1])]
dev_int = [np.abs(nu - 1j * an).max() for nu, an in zip(numeric, analytic)]
assert max(dev_int) < 1e-4

# ---------- conjugate gradients for the three field directions ----------
solutions, count_pre, count_plain, count_fixed, history = [], [], [], [], []
for k in range(3):
    exact = np.linalg.solve(d.minus, d.rhs[k])
    sol, err, res = pcg(lambda v: hessian_product(d, v), d.rhs[k], d.gap, exact)
    check_bound(err, kappa_pre)
    assert np.all(err <= res / np.sqrt(ev_pre[0]) * (1 + 1e-6))
    solutions.append(sol)
    count_pre.append(len(err) - 1)
    history.append(err / err[0])
    _, err, _ = pcg(lambda v: hessian_product(d, v), d.rhs[k], np.ones(dim), exact)
    check_bound(err, kappa_plain)
    count_plain.append(len(err) - 1)
    e0, v, n_it = np.sqrt(exact @ d.minus @ exact), np.zeros(dim), 0
    while np.sqrt((exact - v) @ d.minus @ (exact - v)) > TOL * e0 and n_it < 5000:
        v = v + (d.rhs[k] - d.minus @ v) / d.gap
        n_it += 1
    count_fixed.append(n_it)
fixed_bound = int(np.ceil(np.log(TOL) / np.log(1 - ev_pre[0])))
assert max(count_fixed) <= fixed_bound
assert max(count_pre) < min(count_plain) and max(count_pre) < min(count_fixed)

# ---------- response density against a self-consistent complex calculation ----------
dens1 = np.array([orbital_density(d, solutions[k]) + d.fixed[k] for k in range(3)])
B = 2e-4
S_B = d.S + 1j * B * analytic[0]
h_B = d.h + 1j * B * analytic[1]
L_B = d.L + 1j * B * coupling(np.tensordot(axis, d.g1, 1))
D = d.D0.astype(complex)
for _ in range(160):
    F = h_B + apply_coupling(L_B, D)
    Co = eigh(0.5 * (F + F.conj().T), S_B)[1][:, :d.no]
    D = 0.5 * D + Co @ Co.conj().T
dev_field = np.abs(D.imag / B - np.tensordot(axis, dens1, 1)).max()
assert dev_field < 1e-5

# ---------- shieldings, coupled and uncoupled, and displaced molecule ----------
sigma = shieldings(mol, d, coords, weights, dens1)
dens_unc = np.array([orbital_density(d, d.rhs[k] / d.gap) + d.fixed[k]
                     for k in range(3)])
sigma_unc = shieldings(mol, d, coords, weights, dens_unc)
shift = np.array([3.0, -2.0, 5.0])
moved = gto.M(atom=[(mol.atom_symbol(K), mol.atom_coord(K) + shift)
                    for K in range(mol.natm)],
              unit='Bohr', basis='6-31g', cart=True, verbose=0)
dm = response_setup(moved)
dens_m = np.array([orbital_density(dm, np.linalg.solve(dm.minus, dm.rhs[k]))
                   + dm.fixed[k] for k in range(3)])
dev_shift = np.abs(shieldings(moved, dm, coords + shift, weights, dens_m) - sigma).max()
assert dev_shift < 1e-3

# ---------- scaled exchange: one mode approaches the instability ----------
scan = []
b = rng.standard_normal(dim)
for soft in (0.1, 0.01, 0.001):
    factor = (1 - soft) / (1 - ev_pre[0])
    H = np.diag(d.gap) - factor * d.W
    ev = np.linalg.eigvalsh(scale[:, None] * H * scale)
    assert abs(ev[0] - soft) < 1e-8
    kap = ev[-1] / ev[0]
    _, err, _ = pcg(lambda v: H @ v, b, d.gap, np.linalg.solve(H, b))
    check_bound(err, kap)
    scan.append((factor, kap, len(err) - 1, bound_count(kap)))

# ---------- densely filled spectra: the bound is nearly attained ----------
dense = []
for kap in (4, 16, 64, 256):
    nodes = np.cos(np.linspace(0, np.pi, 2000))
    lam = 0.5 * (kap + 1) + 0.5 * (kap - 1) * nodes
    _, err, _ = pcg(lambda v: lam * v, np.sqrt(lam), np.ones(2000), 1 / np.sqrt(lam))
    check_bound(err, kap)
    dense.append((kap, len(err) - 1, bound_count(kap)))
    assert dense[-1][1] > 0.6 * dense[-1][2]

# ---------- real minimum that is unstable to complex rotations ----------
c = scf_data(gto.M(atom='C 0 0 0', basis='sto-3g', spin=0, verbose=0))
low_minus, low_plus = np.linalg.eigvalsh(c.minus)[0], np.linalg.eigvalsh(c.plus)[0]
K_pp = c.mo[c.no - 1, c.no, c.no - 1, c.no]
quarter = np.zeros((c.nv, c.no))
quarter[0, -1] = np.pi / 4
flat = np.zeros(c.nv * c.no)
drop = rotated_energy(c, flat, flat) - rotated_energy(c, flat, quarter.ravel())
assert abs(low_plus) < 1e-5 and abs(low_minus + 2 * K_pp) < 1e-5
assert abs(drop - K_pp) < 1e-5

# ---------- output ----------
print("CH2NH, RHF/6-31G; coordinates in angstrom")
for name, pos in atoms:
    print(f"  {name} {pos[0]:7.3f} {pos[1]:7.3f} {pos[2]:7.3f}")
print(f"total energy {d.energy:.6f} hartree")
print(f"occupied {d.no}, virtual {d.nv}, unknowns {dim}")
print(f"Delta min, max: {d.gap.min():.4f}, {d.gap.max():.4f} hartree")
print(f"A-B eigenvalues min, max: {ev_minus[0]:.4f}, {ev_minus[-1]:.4f} hartree")
print(f"A+B lowest eigenvalue: {ev_plus[0]:.4f} hartree")
print(f"W eigenvalues min, max: {ev_W[0]:.2e}, {ev_W[-1]:.4f} hartree")
print(f"preconditioned eigenvalues min, max: {ev_pre[0]:.4f}, {ev_pre[-1]:.4f}")
print(f"kappa plain, preconditioned: {kappa_plain:.2f}, {kappa_pre:.3f}")
print(f"Chebyshev factor plain, precond.: {contraction(kappa_plain):.4f}, "
      f"{contraction(kappa_pre):.4f}")
print(f"relative energy-norm error target: {TOL:.0e}")
print(f"iteration bound plain, precond.: {bound_count(kappa_plain)}, "
      f"{bound_count(kappa_pre)}")
print("iterations, fields x y z, plain CG:", *count_plain)
print("iterations, fields x y z, precond. CG:", *count_pre)
print("iterations, fields x y z, fixed point:", *count_fixed)
print(f"fixed-point iteration bound: {fixed_bound}")
print("field x, precond. CG, relative error after k iterations:")
for k in range(0, len(history[0]), 2):
    if k <= 16:
        print(f"  k={k:2d}  {history[0][k]:.2e}")
print("isotropic shielding, coupled / uncoupled, ppm")
for K in range(mol.natm):
    print(f"  {mol.atom_symbol(K)}{K + 1} {sigma[K]:9.2f} {sigma_unc[K]:9.2f}")
print(f"largest coupled shielding change on displacement: {dev_shift:.1e} ppm")
print(f"grid check of S, h, repulsion: {dev_int[0]:.0e} {dev_int[1]:.0e} "
      f"{dev_int[2]:.0e} a.u.")
print(f"finite-field density deviation: {dev_field:.1e} a.u.")
print(f"energy curvature, numeric / formula: {curv:.5f} / {curv_formula:.5f} hartree")
print("scaled exchange: factor, kappa, iterations, bound")
for row in scan:
    print(f"  {row[0]:.4f} {row[1]:9.2f} {row[2]:4d} {row[3]:4d}")
print("dense spectrum: kappa, iterations, bound")
for row in dense:
    print(f"  {row[0]:4d} {row[1]:4d} {row[2]:4d}")
print("C atom, closed-shell p2, RHF/STO-3G, hartree")
print(f"  lowest A+B {abs(low_plus):.1e} (magnitude), lowest A-B {low_minus:.5f}")
print(f"  exchange K {K_pp:.5f}, energy drop {drop:.5f}")
print("all assertions hold")
```

Output:

```
CH2NH, RHF/6-31G; coordinates in angstrom
  C   0.000   0.000   0.000
  N   0.000   0.000   1.270
  H   0.944   0.000  -0.545
  H  -0.944   0.000  -0.545
  H   0.959   0.000   1.619
total energy -93.979078 hartree
occupied 8, virtual 16, unknowns 128
Delta min, max: 0.5746, 17.2088 hartree
A-B eigenvalues min, max: 0.1762, 16.6775 hartree
A+B lowest eigenvalue: 0.2184 hartree
W eigenvalues min, max: 1.65e-01, 1.0315 hartree
preconditioned eigenvalues min, max: 0.2864, 0.9879
kappa plain, preconditioned: 94.67, 3.450
Chebyshev factor plain, precond.: 0.8136, 0.3001
relative energy-norm error target: 1e-08
iteration bound plain, precond.: 93, 16
iterations, fields x y z, plain CG: 33 45 32
iterations, fields x y z, precond. CG: 12 11 11
iterations, fields x y z, fixed point: 54 27 54
fixed-point iteration bound: 55
field x, precond. CG, relative error after k iterations:
  k= 0  1.00e+00
  k= 2  9.89e-02
  k= 4  5.53e-03
  k= 6  1.62e-04
  k= 8  4.16e-06
  k=10  1.12e-07
  k=12  2.91e-09
isotropic shielding, coupled / uncoupled, ppm
  C1     36.18    181.02
  N2   -143.98    198.87
  H3     24.69     29.00
  H4     24.14     28.37
  H5     20.69     27.62
largest coupled shielding change on displacement: 4.2e-07 ppm
grid check of S, h, repulsion: 9e-06 6e-05 3e-06 a.u.
finite-field density deviation: 9.2e-07 a.u.
energy curvature, numeric / formula: 34.86635 / 34.86638 hartree
scaled exchange: factor, kappa, iterations, bound
  1.2612      9.85   17   29
  1.3873     98.33   21   95
  1.3999    983.10   23  300
dense spectrum: kappa, iterations, bound
     4   18   18
    16   37   38
    64   73   77
   256  144  153
C atom, closed-shell p2, RHF/STO-3G, hartree
  lowest A+B 4.3e-16 (magnitude), lowest A-B -0.07254
  exchange K 0.03627, energy drop 0.03627
all assertions hold
```
